# Appendix: Response of the low-frequency MOS capacitance near the intrinsic limit

## Question

A metal–oxide–silicon capacitor with a uniformly doped p-type substrate, $N_A=$ 10¹³ cm⁻³, is held at $T=$ 450 K with its gate at the flat-band voltage $V_{FB}$. One condition at a time is then changed:

1. the oxide thickness is halved;
2. the acceptor density is doubled;
3. the temperature is lowered to 400 K;
4. the gate is moved away from flat band, first by a small positive step, then by 0.3 V in either direction;
5. the acceptors are replaced by an equal density of donors.

In which direction, and by how much, does the low-frequency capacitance $C_{LF}$ change? In changes 1, 2, 3 and 5 the gate is reset to the flat-band voltage of the changed device.

## Premises and data

All charges and capacitances are per unit area. The potential $\psi$ is measured from the neutral bulk, $\psi_s$ is its value at the silicon surface, and $u=q\psi_s/kT$. Positive $u$ attracts electrons.

Carriers obey Boltzmann statistics, dopants are fully ionized, and the substrate is thick enough to contain a neutral bulk. The gate is metallic, there are no interface traps, and fixed oxide charge is contained in $V_{FB}$. The signal is slow enough for both carrier types to stay in equilibrium.

The model uses the compiled silicon permittivity $\varepsilon_s/\varepsilon_0=$ 11.7 (300 K, Ioffe Institute) and band gap $E_g=$ 1.12 eV (300 K, Wing 2021), both assumed to be independent of temperature. The intrinsic density at 450 K is assumed to be $n_i=$ 5 × 10¹³ cm⁻³. The oxide has an assumed relative permittivity of 3.9 and an assumed thickness of 100 nm. The numerical results are therefore those of this model.

## Surface charge and capacitance

Let $p_0$ and $n_0$ be the bulk hole and electron densities. Neutrality and mass action, $p_0-n_0=N_A$ and $p_0n_0=n_i^2$, give

$$p_0=\frac{N_A}{2}+\sqrt{\frac{N_A^2}{4}+n_i^2}.$$

Define $r=n_0/p_0$ and $L_D=\sqrt{\varepsilon_s kT/(q^2p_0)}$. The length $L_D$ contains $p_0$, which differs from $N_A$ here. With $v=q\psi/kT$ and $x$ pointing into the silicon, Poisson's equation is

$$\frac{d^2v}{dx^2}=\frac{1}{L_D^2}\left[1-e^{-v}+r(e^{v}-1)\right].$$

Multiplication by $dv/dx$ and integration from the bulk, where $v$ and $dv/dx$ vanish, gives $(dv/dx)^2=2F^2(v)/L_D^2$ with

$$F(v)=\sqrt{e^{-v}+v-1+r(e^{v}-v-1)}.$$

Gauss's law at the surface then yields

$$Q_s=-\operatorname{sgn}(u)\,\frac{\sqrt2\,\varepsilon_s kT}{qL_D}F(u).$$

The semiconductor capacitance is $C_s=-dQ_s/d\psi_s$, so

$$C_s=\frac{\varepsilon_s}{\sqrt2\,L_D}\,\frac{\left|1-e^{-u}+r(e^{u}-1)\right|}{F(u)}.$$

The gate charge is $-Q_s$, and the gate voltage divides between silicon and oxide:

$$V_G-V_{FB}=\psi_s-\frac{Q_s}{C_{ox}},\qquad \frac1{C_{LF}}=\frac1{C_{ox}}+\frac1{C_s}.$$

The second relation follows from the first by differentiation with respect to the gate charge.

## A form suited to near-intrinsic silicon

Let $S=p_0+n_0=\sqrt{N_A^2+4n_i^2}$ and $\beta=(p_0-n_0)/S=N_A/S$. Collecting even and odd functions of $u$ gives $p_0F^2=SH$, where

$$H(u)=\cosh u-1-\beta(\sinh u-u).$$

The capacitance becomes

$$C_s=C_{fb}\,\frac{|\sinh u-\beta(\cosh u-1)|}{\sqrt{2H(u)}},\qquad C_{fb}=q\sqrt{\frac{\varepsilon_s S}{kT}}.$$

Expansion about $u=0$ gives

$$\frac{C_s}{C_{fb}}=1-\frac{\beta u}{3}+\left(\frac18-\frac{\beta^2}{24}\right)u^2+O(u^3).$$

Thus $C_{fb}$ is the semiconductor capacitance at flat band. It depends on the sum of the carrier densities, while $\beta$ measures their imbalance.

For the starting device, $r=$ 0.819, $\beta=$ 0.0995, $L_D=$ 0.674 µm, $C_{fb}=$ 20.7 nF/cm² and $C_{ox}=$ 34.5 nF/cm². The series combination is $C_{LF}=$ 13.0 nF/cm².

If a change multiplies $C_{fb}$ by $k_s$ and $C_{ox}$ by $k_{ox}$, the flat-band value of $C_{LF}$ is multiplied by

$$R=\left[\frac{w}{k_s}+\frac{1-w}{k_{ox}}\right]^{-1},\qquad w=\frac{C_{ox}}{C_{ox}+C_{fb}}.$$

Here $w=$ 0.625.

## Predictions by reasoning

**Thinner oxide.** Halving the thickness doubles $C_{ox}$ and leaves $C_{fb}$ unchanged. The capacitance rises, but by less than a factor of two, because the silicon remains in series. With $k_s=1$ and $k_{ox}=2$, the factor is $R=2/(1+w)$.

**More acceptors.** Added acceptors raise $p_0$ and lower $n_0$. The two shifts cancel in $S$ to first order in $\beta$, so the rise is of second order. Doubling $N_A$ gives

$$k_s=(1+3\beta^2)^{1/4}\approx1+\frac34\beta^2,\qquad R-1\approx\frac34w\beta^2.$$

In the opposite limit $\beta\to1$, the same expression gives $k_s=\sqrt2$. Thermal carriers thus suppress the response to doping.

**Lower temperature.** Cooling has two opposing effects. The factor $1/T$ in $C_{fb}^2$ raises the capacitance, while the loss of thermal carriers lowers it. For temperature-independent effective masses, $n_i\propto T^{3/2}\exp(-E_g/2kT)$, and therefore

$$s=\frac{d\ln C_{fb}}{d\ln T}=-\frac12+\frac{1-\beta^2}{2}\left(\frac32+\frac{E_g}{2kT}\right).$$

At 450 K, $s=$ 7.39. Its positive sign means that carrier loss prevails and $C_{LF}$ falls. Holding $s$ constant over the interval gives the estimate $k_s\approx(T'/T)^s$, where $T'$ is the new temperature.

**A small positive gate step.** The surface carrier sum is $p_0e^{-u}+n_0e^u$, whose slope at $u=0$ is $-N_A$. A small positive step removes more holes than it adds electrons, and the term $-\beta u/3$ correspondingly lowers $C_s$. The quadratic term then reverses the trend. The truncated expansion has its minimum at

$$u_m\approx\frac{4\beta}{3-\beta^2}\approx\frac{4\beta}{3},$$

where $C_s$ lies below $C_{fb}$ by the fraction $2\beta^2/9$ to leading order. The fractional fall in $C_{LF}$ is $2w\beta^2/9$. At twice this surface potential the quadratic expansion returns to its flat-band value.

**A large gate step.** Setting $\beta=0$ at fixed $S$ gives an estimate that is even in voltage. With $y=|u|/2$,

$$|V_G-V_{FB}|\approx\frac{2kT}{q}\left(y+\frac{C_{fb}}{C_{ox}}\sinh y\right),\qquad C_s\approx C_{fb}\cosh y.$$

Since $\cosh y>1$ for $y\ne0$, both polarities raise the capacitance.

The imbalance $\beta$ separates the polarities. For $a>0$,

$$H(-a)-H(a)=2\beta(\sinh a-a)>0.$$

At equal voltage magnitude, the negative gate therefore needs less band bending and leaves a larger voltage across the oxide. It induces the larger charge. Because $C_{LF}$ is the derivative of gate charge with respect to gate voltage, its average between flat band and a negative voltage exceeds its average over the mirror-image positive interval.

**Donors instead of acceptors.** Neutrality now gives $p_0-n_0=-N_D$, where $N_D$ is the donor density. For $N_D$ equal to the former $N_A$, $S$ is unchanged and $\beta$ reverses sign. The flat-band capacitance stays the same, and the curve against $V_G-V_{FB}$ is reflected about zero.

## Calculation

The oxide, doping and temperature changes are evaluated with the new values of $C_{ox}$, $S$ and $T$. The intrinsic density at 400 K is 6.89 × 10¹² cm⁻³, which raises $\beta$ to 0.587. For the gate steps, the voltage equation is solved for $u$ with the full function $H$, and $C_s$ is evaluated at the solution.

The table gives changes in $C_{LF}$ relative to the starting flat-band value.

| Change | Estimate (%) | Calculated (%) |
|---|---:|---:|
| Oxide thickness halved | 23.1 | 23.1 |
| Acceptor density doubled | 0.464 | 0.458 |
| Temperature lowered to 400 K | −46.4 | −44.6 |
| Gate moved to the capacitance minimum | −0.137 | −0.138 |
| Gate moved by +0.3 V | 79.3 | 77.7 |
| Gate moved by −0.3 V | 79.3 | 80.7 |
| Acceptors replaced by donors | 0 | 0 |

The minimum lies at $u=$ 0.133, or $V_G-V_{FB}=$ 8.26 mV. Its leading-order position is

$$V_G-V_{FB}\approx\frac{4\beta}{3}\frac{kT}{q}\left(1+\frac{C_{fb}}{C_{ox}}\right),$$

which gives 8.23 mV.

For the large steps, $C_{LF}$ is 23.0 nF/cm² on the positive side and 23.4 nF/cm² on the negative side. The even estimate, 23.2 nF/cm², lies between them. With donors the two calculated values exchange places.

## Answer

Thinning the oxide raises $C_{LF}$, and cooling lowers it. Doubling the acceptor density raises it by less than one percent, since $S$ is set mainly by thermal carriers. A small positive gate step lowers the capacitance slightly, whereas the large steps of either sign raise it. Replacing acceptors by donors leaves the flat-band value unchanged and reverses the voltage asymmetry.